# Where do the coefficients and summation limits in Perkins' expansion of $r_{12}^v$ come from?

I am setting up Hylleraas-CI integrals for beryllium, and I need to write an integer power of the interelectronic distance in terms of the coordinates of the two electrons. The formula I want to use is Perkins' expansion,

$$
r_{12}^{\,v}=\sum_{q=0}^{q_{\max}}P_q(\cos\theta_{12})\sum_{k=0}^{k_{\max}}C(v,q,k)\;r_<^{\,q+2k}\;r_>^{\,v-q-2k},
\tag{1}
$$

$$
C(v,q,k)=\frac{2q+1}{v+2}\binom{v+2}{2k+1}\prod_{t=0}^{\min\left(q-1,\;(v+1)/2\right)}\frac{2k+2t-v}{2k+2q-2t+1}.
\tag{2}
$$

For even $v$ the limits are $q_{\max}=v/2$ and $k_{\max}=v/2-q$. For odd $v$ they are $q_{\max}=\infty$ and $k_{\max}=(v+1)/2$.

How is this derived, and for which $v$ does it hold? Why is the sum over $k$ finite for both parities, while the sum over $q$ is finite for even $v$ alone? Where does the minimum in the upper limit of the product come from? I would also like to see the case $v=1$ worked out with numbers for a beryllium configuration.

---

## Answer

The term with $q=0$ is an elementary integral, and it supplies the binomial coefficient and the finite range of $k$. An integration by parts then links each Legendre component to the next one, and every such step supplies one factor of the product. The limits follow from looking at which factors vanish and which cancel.

### Premises and conventions

1. The power $v$ is an integer with $v\ge-1$.
2. The electrons are at distances $r_1$ and $r_2$ from a common origin, and $\theta_{12}$ is the angle between their position vectors. Write $r_<=\min(r_1,r_2)$, $r_>=\max(r_1,r_2)>0$, $x=r_</r_>$ and $\mu=\cos\theta_{12}$. The derivation takes $x<1$, and Step 7 treats $x=1$.
3. A product over $t$ runs over the integers from its lower limit up to its upper limit. An empty product equals 1, which covers $q=0$ in (2).
4. The Legendre polynomials are normalised by $P_q(1)=1$, so that $P_q(-1)=(-1)^q$ and $|P_q(\mu)|\le1$ on $[-1,1]$. They are complete among the square-integrable functions on this interval.

I use their orthogonality,

$$
\frac12\int_{-1}^{1}P_q(\mu)P_{q'}(\mu)\,d\mu=\frac{\delta_{qq'}}{2q+1},
\tag{3}
$$

and the two derivative relations

$$
P_{q+1}'-\mu P_q'=(q+1)P_q,\qquad \mu P_{q+1}'-P_q'=(q+1)P_{q+1}.
\tag{4}
$$

### Step 1. Reduce the problem to one radial variable

The law of cosines gives $r_{12}^2=r_1^2+r_2^2-2r_1r_2\mu$. This is symmetric in the two radii, so the larger one can be taken out as a scale factor:

$$
r_{12}^{\,v}=r_>^{\,v}\,F(x,\mu),\qquad F=s^{v/2},\qquad s=1-2x\mu+x^2 .
$$

Since $s\ge(1-x)^2>0$, the function $F$ is smooth in $\mu$. By (3), its Legendre series is

$$
\sum_{q=0}^{\infty}(2q+1)\,g_q(x)\,P_q(\mu),\qquad g_q(x)=\frac12\int_{-1}^{1}F(x,\mu)\,P_q(\mu)\,d\mu .
\tag{5}
$$

We have to find the functions $g_q$ and then show that the series sums to $F$.

Each $g_q$ has a power series in $x$. To see this, factorise

$$
s=\left(1-xe^{i\theta_{12}}\right)\left(1-xe^{-i\theta_{12}}\right).
$$

For complex $x$ with $|x|<1$, both factors have a positive real part. The product of their principal powers is therefore analytic in $x$ and jointly continuous in $x$ and $\mu$. Its integral against $P_q$ over a finite interval is analytic in the same disc, and it may be differentiated with respect to $x$ under the integral sign.

### Step 2. The component with $q=0$

For $0<x<1$, use $s$ as the integration variable. Then $ds=-2x\,d\mu$, and the end points $\mu=1$ and $\mu=-1$ become $s=(1-x)^2$ and $s=(1+x)^2$. Because $v+2\neq0$,

$$
g_0(x)=\frac1{4x}\int_{(1-x)^2}^{(1+x)^2}s^{v/2}\,ds=\frac{(1+x)^{v+2}-(1-x)^{v+2}}{2(v+2)\,x}.
$$

The ordering of the radii enters here: the positive square root of $(1-x)^2$ is $1-x$ because $x<1$.

By premise 1, $v+2$ is a positive integer, so the binomial theorem gives two finite sums. In their difference the even powers of $x$ cancel and the odd powers $x^{2k+1}$ double. Dividing by $2(v+2)x$ leaves

$$
g_0(x)=\frac1{v+2}\sum_{k=0}^{m}\binom{v+2}{2k+1}x^{2k},\qquad m=\left\lfloor\frac{v+1}{2}\right\rfloor .
\tag{6}
$$

The upper limit is the condition $2k+1\le v+2$. It is $m=v/2$ for even $v$ and $m=(v+1)/2$ for odd $v$. By continuity, (6) also holds at $x=0$.

### Step 3. A relation between neighbouring components

Put $W=v\,s^{v/2-1}$. The chain rule gives

$$
\partial_xF=(x-\mu)\,W,\qquad \partial_\mu F=-x\,W .
$$

We also have $vF=sW$, and hence

$$
vF-x\,\partial_xF=\left(1-2x\mu+x^2-x^2+x\mu\right)W=(1-x\mu)\,W .
$$

Now consider the combination

$$
J=\bigl[x\,\partial_xF+(q+2)F\bigr]P_{q+1}-x\bigl[x\,\partial_xF+(q-v)F\bigr]P_q .
$$

I will show that it is a total derivative with respect to $\mu$. Regrouping its terms gives

$$
J=x\,(\partial_xF)\,P_{q+1}+x\,(vF-x\,\partial_xF)\,P_q+F\bigl[(q+2)P_{q+1}-q\,x\,P_q\bigr].
$$

The first two terms share the factor $xW=-\partial_\mu F$, so

$$
J=-B\,\partial_\mu F+F\bigl[(q+2)P_{q+1}-q\,x\,P_q\bigr],
$$

where

$$
B=(x-\mu)P_{q+1}+(1-x\mu)P_q .
$$

Differentiate $B$, collect the terms with and without $x$, and apply the two relations (4):

$$
\begin{aligned}
\partial_\mu B&=x\left(P_{q+1}'-\mu P_q'-P_q\right)-\left(\mu P_{q+1}'-P_q'+P_{q+1}\right)\\
&=q\,x\,P_q-(q+2)P_{q+1}.
\end{aligned}
$$

This is the negative of the bracket that multiplies $F$. Therefore

$$
J=-B\,\partial_\mu F-F\,\partial_\mu B=-\partial_\mu(FB).
$$

The function $B$ vanishes at both ends of the interval:

$$
B\big|_{\mu=1}=(x-1)+(1-x)=0,
$$

$$
B\big|_{\mu=-1}=(-1)^{q+1}(x+1)+(-1)^q(1+x)=0 .
$$

Since $F$ is finite there, the integral of $J$ over $[-1,1]$ is zero. Integrating the original form of $J$ term by term, with the definition (5), gives

$$
x\,g_{q+1}'+(q+2)\,g_{q+1}=x\bigl[x\,g_q'+(q-v)\,g_q\bigr],\qquad q=0,1,2,\dots
\tag{7}
$$

### Step 4. Solve the relation power by power

By Step 1 we may write $g_q=\sum_{n\ge0}b_{q,n}x^n$. Set $b_{q,-1}=0$. Comparing the coefficients of $x^n$ on the two sides of (7) gives

$$
(n+q+2)\,b_{q+1,n}=(n-1+q-v)\,b_{q,n-1}.
$$

The factor on the left is positive, so $g_q$ determines $g_{q+1}$ uniquely. Each power $x^{n-1}$ in $g_q$ produces the single power $x^n$ in $g_{q+1}$, and a power that is absent from $g_q$ produces nothing.

According to (6), $g_0$ contains the powers $x^{2k}$ with $0\le k\le m$. Induction on $q$ then gives

$$
g_q(x)=\sum_{k=0}^{m}a_{q,k}\,x^{q+2k}.
\tag{8}
$$

This is why the sum over $k$ is finite for either parity of $v$: raising $q$ shifts the existing powers and creates no additional ones.

With $n=q+1+2k$, the recurrence becomes

$$
a_{q+1,k}=\frac{2k+2q-v}{2k+2q+3}\;a_{q,k}.
$$

Apply it $q$ times at fixed $k$, starting from the coefficients in (6):

$$
a_{q,k}=\frac1{v+2}\binom{v+2}{2k+1}\prod_{t=0}^{q-1}\frac{2k+2t-v}{2k+2t+3}.
$$

The denominators are the odd numbers from $2k+3$ to $2k+2q+1$. Listing them in descending order leaves their product unchanged. This amounts to replacing $t$ by $q-1-t$ in the denominators, which turns $2k+2t+3$ into $2k+2q-2t+1$. Defining $C(v,q,k)=(2q+1)\,a_{q,k}$, we obtain

$$
C(v,q,k)=\frac{2q+1}{v+2}\binom{v+2}{2k+1}\prod_{t=0}^{q-1}\frac{2k+2t-v}{2k+2q-2t+1}.
\tag{9}
$$

The radial factor that goes with this coefficient is

$$
r_>^{\,v}\,x^{q+2k}=r_<^{\,q+2k}\,r_>^{\,v-q-2k},
$$

as in (1). Equation (9) differs from (2) in the upper limit of the product, and the next two steps show that the two forms agree within the stated ranges of $q$ and $k$.

### Step 5. Even $v$: a factor vanishes

For even $v$ we have $0\le k\le v/2$. The numerator $2k+2t-v$ is zero at $t=v/2-k$, which is a non-negative integer. This value lies in the range of the product (9) when $v/2-k\le q-1$, and the coefficient then vanishes. Otherwise all numerators are negative and the coefficient is nonzero.

The surviving terms thus satisfy $q+k\le v/2$. Since $k\ge0$, this is equivalent to

$$
0\le q\le\frac v2,\qquad 0\le k\le\frac v2-q .
$$

Both sums are finite. In this range $q-1<(v+1)/2$, so the minimum in (2) equals $q-1$, and (2) coincides with (9).

### Step 6. Odd $v$: factors cancel

For odd $v$ we have $v=2m-1$. Every numerator $2k+2t-v$ is odd and therefore nonzero. No coefficient with $0\le k\le m$ vanishes, so $q$ is unbounded and $k_{\max}=m=(v+1)/2$.

If $q-1\le m$, the minimum in (2) is $q-1$ and there is nothing more to prove. If $q-1>m$, split off from (9) the factors with $t>m$:

$$
T=\prod_{t=m+1}^{q-1}\frac{2k+2t-2m+1}{2k+2q-2t+1}.
$$

The substitution $t=q+m-t'$ maps the set $\{m+1,\dots,q-1\}$ onto itself in reverse order. Made in the numerators, it gives

$$
2k+2(q+m-t')-2m+1=2k+2q-2t'+1,
$$

which is the denominator with index $t'$. The numerators and denominators of $T$ are therefore the same numbers in opposite order, and $T=1$.

The product may consequently be stopped at $t=m=(v+1)/2$ whenever $q-1$ exceeds that value. This is the origin of the minimum in (2). It means that each coefficient needs at most $(v+3)/2$ factors, however large $q$ is.

### Step 7. The series sums to $r_{12}^v$

Take odd $v$ and $q\ge m+1$. The product in (2) then has $m+1$ factors. Their numerators do not depend on $q$, and each denominator is at least $2q-2m+1$. Hence

$$
|C(v,q,k)|\le\Lambda_v\,\frac{2q+1}{(2q-2m+1)^{m+1}},
$$

with a constant $\Lambda_v$ that depends on $v$ alone. Since $m\ge0$, the right-hand side is bounded as $q$ grows. Together with $|P_q|\le1$ and the finite range of $k$, this bounds the term of order $q$ in (5) by a constant times $x^q$.

For $x<1$ the Weierstrass test shows that the series converges uniformly in $\mu$. For even $v$ the same is true because the series is finite. In both cases the sum is continuous and may be integrated term by term, so it has the same Legendre coefficients as $F$. The difference between the sum and $F$ is then a continuous function orthogonal to every $P_q$, and by completeness it is zero.

For $v\ge0$, the function $F$ is continuous up to and including $x=1$. Both sides of (8) are then continuous there, so (8) also gives the Legendre coefficients at equal radii. By completeness, the series at $x=1$ converges to $F$ in the mean square over $\mu$.

**Result.** Equations (1) and (2), with the limits stated in the question, hold for every integer $v\ge-1$ and $r_1\ne r_2$, uniformly in the angle. At $r_1=r_2$ they hold pointwise for even $v\ge0$, and in the mean square over $\mu$ for odd $v\ge1$.

### The cases $v=-1$ and $v=2$

For $v=-1$ the inner sum has the single term $k=0$. For $q=0$ the product is empty, and for $q\ge1$ it consists of the one factor $1/(2q+1)$. Thus $C(-1,q,0)=1$ for all $q$, and (1) becomes the Laplace expansion

$$
\frac1{r_{12}}=\sum_{q=0}^\infty\frac{r_<^{\,q}}{r_>^{\,q+1}}\,P_q(\mu).
$$

For $v=2$ the condition $q+k\le1$ leaves three coefficients: $C(2,0,0)=1$, $C(2,0,1)=1$ and $C(2,1,0)=\tfrac34\cdot4\cdot\left(-\tfrac23\right)=-2$. They reproduce the law of cosines,

$$
r_{12}^2=r_>^2+r_<^2-2\,r_<\,r_>\,P_1(\mu).
\tag{10}
$$

### The case $v=1$

Here $k$ takes the values 0 and 1, with binomial coefficients 3 and 1. For $q\ge2$ the product contains the factors $t=0$ and $t=1$:

$$
C(1,q,0)=\frac{2q+1}{3}\cdot3\cdot\frac{-1}{2q+1}\cdot\frac{1}{2q-1}=-\frac1{2q-1},
$$

$$
C(1,q,1)=\frac{2q+1}{3}\cdot\frac{1}{2q+3}\cdot\frac{3}{2q+1}=\frac1{2q+3}.
$$

For $q=0$ the empty product gives the coefficients $1$ and $\tfrac13$. For $q=1$ the single factor gives $-1$ and $\tfrac15$. Both pairs fit the same two expressions, so

$$
r_{12}=r_>\sum_{q=0}^\infty f_q(x)\,P_q(\mu),\qquad f_q(x)=\frac{x^{q+2}}{2q+3}-\frac{x^q}{2q-1}.
\tag{11}
$$

The error made by cutting off this series can be bounded in closed form. Write $u_q=x^q/(2q-1)$, so that $f_q=u_{q+2}-u_q$. For $q\ge1$ and $0\le x\le1$, the $u_q$ are non-negative, do not increase with $q$, and tend to zero. Hence $f_q\le0$ for $q\ge1$, and for any $L\ge0$ the tail telescopes:

$$
\sum_{q=L+1}^\infty|f_q|=\sum_{q=L+1}^\infty\left(u_q-u_{q+2}\right)=u_{L+1}+u_{L+2}.
$$

Let $r_{12}^{(L)}$ denote the sum (11) stopped at $q=L$. Using $|P_q|\le1$, we find

$$
\left|r_{12}^{(L)}-r_{12}\right|\le r_>\left(\frac{x^{L+1}}{2L+1}+\frac{x^{L+2}}{2L+3}\right).
\tag{12}
$$

The bracket tends to zero uniformly on $0\le x\le1$. For $v=1$ the sum is therefore continuous up to $x=1$, and (11) and (12) hold pointwise at equal radii as well.

At $\mu=1$ every $P_q$ equals 1 and all omitted terms have the same sign, so the bound is attained. In particular, when the electrons coincide at radius $r$, the truncated sum equals $r\,[1/(2L+1)+1/(2L+3)]$ while $r_{12}=0$. The error falls at least geometrically with $L$ at a fixed ratio $x<1$, but as $r/L$ at coalescence.

### Numerical illustration: the $r_{12}$ factor on the valence pair of Be

**The model.** Take a Hylleraas-CI term to be an antisymmetrised product of four orbitals and a spin function, multiplied before antisymmetrisation by at most one factor $r_{ij}$. An overlap between two such terms is a sum over permutations of integrals between spatial products. I evaluate the integrals that belong to the identity permutation.

Label the valence electrons 1 and 2 and the core electrons 3 and 4, and measure lengths in bohr. The core electrons occupy a normalised $1s$ orbital $\phi$, which integrates to 1 in everything below. The valence electrons have the normalised Slater radial function

$$
R(r)=\sqrt{\frac{(2\zeta)^5}{4!}}\;r\,e^{-\zeta r},
$$

with an assumed exponent $\zeta$ = 1 per bohr. All the numbers that follow belong to this model.

The spatial products for $1s^22s^2$ and $1s^22p^2\;{}^1S$ are

$$
\Phi_s=\frac{R(r_1)R(r_2)}{4\pi}\,\phi(\mathbf r_3)\,\phi(\mathbf r_4),\qquad \Phi_p=\sqrt3\,P_1(\mu)\,\Phi_s .
$$

The second definition fixes the phase of $\Phi_p$. That it describes two $p$ electrons coupled to zero angular momentum follows from the rotational invariance of $\mu$ and the addition theorem

$$
P_q(\mu)=\frac{4\pi}{2q+1}\sum_{M=-q}^{q}Y_{qM}^*(\hat{\mathbf r}_1)\,Y_{qM}(\hat{\mathbf r}_2).
\tag{13}
$$

Averaging a function of $\mu$ over both directions is the same as applying $\tfrac12\int_{-1}^1d\mu$. By (3), $\Phi_s$ and $\Phi_p$ are thus orthonormal. The correlated product to be analysed is $r_{12}\Phi_s$.

**The radial integrals.** Each radius has the probability density $r^2R^2=(2\zeta)^5r^4e^{-2\zeta r}/4!$. Let $I_p[h]$ be the average of $r_>^{\,p}\,h(x)$ over both radii. The regions $r_1<r_2$ and $r_2<r_1$ contribute equally. Substituting $r_<=x\,r_>$, with $dr_<=r_>\,dx$, gives

$$
I_p[h]=\frac{2(2\zeta)^{10}}{(4!)^2}\int_0^1dx\;x^4h(x)\int_0^\infty dr_>\;r_>^{\,9+p}\,e^{-2\zeta(1+x)r_>}.
$$

The inner integral equals $(9+p)!/[2\zeta(1+x)]^{10+p}$, so

$$
I_p[h]=\frac{2\,(9+p)!}{(4!)^2\,(2\zeta)^p}\int_0^1\frac{x^4\,h(x)}{(1+x)^{10+p}}\,dx .
\tag{14}
$$

**The overlaps.** Insert (11) and integrate over the angles. By (3), the overlap with $\Phi_s$ selects the term $q=0$ and the overlap with $\Phi_p$ selects $q=1$. The infinite series reduces to a single term in each case, with no truncation error:

$$
S_s=\langle\Phi_s|r_{12}\Phi_s\rangle=I_1\!\left[1+\frac{x^2}{3}\right],
$$

$$
S_p=\langle\Phi_p|r_{12}\Phi_s\rangle=\frac1{\sqrt3}\,I_1\!\left[\frac{x^3}{5}-x\right].
$$

Equation (14) gives $S_s$ = 3.5449 bohr and $S_p$ = −0.97766 bohr. The negative sign of $S_p$ follows from $f_1\le0$: the factor $r_{12}$ gives more weight to opposite directions of the two electrons than to parallel ones.

These values can be checked without any Legendre expansion. Use the coordinates $\sigma=r_1+r_2$, $\tau=r_1-r_2$ and $r_{12}$. Then $dr_1\,dr_2=\tfrac12\,d\sigma\,d\tau$ and $|d\mu|=r_{12}\,dr_{12}/(r_1r_2)$, with

$$
r_1r_2=\frac{\sigma^2-\tau^2}{4},\qquad \mu\,r_1r_2=\frac{\sigma^2+\tau^2-2r_{12}^2}{4}.
$$

The average of a function $G$ over $|\Phi_s|^2$ becomes

$$
\frac{(2\zeta)^{10}}{4\,(4!)^2}\int_0^\infty d\sigma\,e^{-2\zeta\sigma}\int_0^\sigma dr_{12}\,r_{12}\int_{-r_{12}}^{r_{12}}d\tau\,(r_1r_2)^3\,G .
$$

For $G=r_{12}$ and $G=\sqrt3\,\mu\,r_{12}$ the integrand is a polynomial times an exponential. The two integrals are 3.5449 bohr and −0.97766 bohr, in agreement with $S_s$ and $S_p$.

**The norm and its partial waves.** The squared norm of $r_{12}\Phi_s$ involves the even power $v=2$. The $P_1$ term of (10) averages to zero, and the mean square radius of each valence electron is $6!/[4!\,(2\zeta)^2]$. Hence

$$
N=\langle r_{12}\Phi_s|r_{12}\Phi_s\rangle=2\cdot\frac{6!}{4!\,(2\zeta)^2}=\frac{15}{\zeta^2},
$$

which is 15 bohr² for the assumed exponent.

The terms of (11) split $r_{12}\Phi_s$ into mutually orthogonal components, and by (12) their sum converges in norm. The component of order $q$ has the squared norm $I_2[f_q^2]/(2q+1)$. Its share of $N$ is

$$
w_q=\frac{K}{2q+1}\int_0^1\frac{x^4\,f_q(x)^2}{(1+x)^{12}}\,dx,\qquad K=\frac{11!}{30\,(4!)^2}.
\tag{15}
$$

The exponent $\zeta$ has cancelled, and Parseval's theorem gives $\sum_qw_q=1$. The share left out by stopping at $q=L$ is

$$
D_L=1-\sum_{q=0}^Lw_q .
$$

To find how the shares fall off, put $x=1-y/q$ with $0\le y\le q$, and rearrange (11) for $q\ge1$ as

$$
-q^2f_q=x^q\left[\frac{q\,y\,(1+x)}{2q-1}+\frac{4q^2x^2}{(2q-1)(2q+3)}\right].
$$

At fixed $y$ this tends to $(1+y)e^{-y}$ as $q\to\infty$. It is bounded by $(1+2y)e^{-y}$, because $x^q\le e^{-y}$ and the two terms in the bracket are at most $2y$ and 1. The weight $x^4/(1+x)^{12}$ is bounded and tends to $2^{-12}$, and $|dx|=dy/q$. Dominated convergence in (15) therefore gives

$$
A=\lim_{q\to\infty}q^6w_q=\frac K2\cdot2^{-12}\int_0^\infty(1+y)^2e^{-2y}\,dy=\frac{5K}{2^{15}} .
$$

Numerically, $A$ = 0.3525. The quantity $(q+\tfrac12)^6w_q$ has the same limit, and summing the tail gives $L^5D_L\to A/5$. Evaluating (15) for the first six components yields:

| $q$ | share $w_q$ | remainder $D_q$ | $(q+\tfrac12)^6w_q$ |
|---|---|---|---|
| 0 | 0.9255 | 0.0745 | 0.0145 |
| 1 | 0.07248 | 0.00203 | 0.826 |
| 2 | 0.001751 | 2.74 × 10⁻⁴ | 0.428 |
| 3 | 2.079 × 10⁻⁴ | 6.63 × 10⁻⁵ | 0.382 |
| 4 | 4.435 × 10⁻⁵ | 2.20 × 10⁻⁵ | 0.368 |
| 5 | 1.309 × 10⁻⁵ | 8.90 × 10⁻⁶ | 0.362 |

The two products $\Phi_s$ and $\Phi_p$ together account for the fraction $(S_s^2+S_p^2)/N$ = 0.9015 of the squared norm. The complete components $q=0$ and $q=1$ account for $w_0+w_1$ = 0.9980. The difference lies in $s^2$ and $p^2$ pair functions whose radial parts are orthogonal to $R(r_1)R(r_2)$.

By (13), a valence pair function built from orbitals of angular momentum at most $L$ is orthogonal to every component with $q>L$. Whatever its radial functions, its squared distance from $r_{12}\Phi_s$ is then at least $D_LN$. In this model, an orbital expansion of the single correlated product $r_{12}\Phi_s$ misses at least the fraction 0.00203 of its squared norm with $s$ and $p$ orbitals, at least 2.74 × 10⁻⁴ when $d$ orbitals are added, and at least 6.63 × 10⁻⁵ when $f$ orbitals are added as well.